# Current, magnetic moment and field at the nucleus in the hydrogen 2p, m = 1 state

## Problem

An electron of charge $-e$ and mass $m_e$ is bound to a fixed point proton and is in the $2p$ state with magnetic quantum number $m=1$. Relativity is neglected and there is no external field.

(a) Find the probability current density of any state $\psi=R(r)\Theta(\theta)e^{im\varphi}$ with real $R$ and $\Theta$, and evaluate it for $2p$, $m=1$.

(b) Find the orbital magnetic moment.

(c) Find the magnetic field of the orbital current at the nucleus, in tesla, with its direction.

(d) Decide whether the size of the proton or the electron spin changes the answer to (c).

Hartree atomic units are used: $\hbar=m_e=e=4\pi\varepsilon_0=1$, lengths are in bohr ($a_0$), and $c=1/\alpha$. The Bohr magneton is $\mu_B=e\hbar/2m_e=\tfrac12$. From $\mu_0=1/(\varepsilon_0c^2)$ follows $\mu_0/4\pi=\alpha^2$, and the unit of field is $\hbar/(ea_0^2)$. Magnetostatics supplies the definition of the moment and the Biot–Savart law for a steady charge current density $\mathbf J$:

$$\boldsymbol\mu=\tfrac12\int\mathbf r\times\mathbf J\,d^3r,\qquad \mathbf B(\mathbf r_0)=\alpha^2\int\frac{\mathbf J(\mathbf r)\times(\mathbf r_0-\mathbf r)}{|\mathbf r_0-\mathbf r|^3}\,d^3r .$$

With $\mathbf J$ taken from the wave function, these give the expectation values of the orbital moment and the orbital field in the state.

## First estimate by scaling

Replace the state by a charge $-1$ running around a ring of radius $r_0$ in the $xy$ plane with angular momentum $+1$ about $z$. The speed is $v=1/r_0$ and the period $2\pi r_0/v=2\pi r_0^2$, so the current along $\hat{\boldsymbol\varphi}$ is $I=-1/(2\pi r_0^2)$. The moment is current times area, $\mu_z=I\pi r_0^2=-\tfrac12$, whatever the radius. Every element $dl$ of the ring is perpendicular to the line to the centre and contributes $\alpha^2I\,dl/r_0^2$ along $z$, so

$$B_z^{\rm ring}=\alpha^2\,\frac{2\pi I}{r_0}=-\frac{\alpha^2}{r_0^3}.$$

The scale of the field is $\alpha^2$ atomic units:

$$\alpha^2\frac{\hbar}{ea_0^2}=5.3251\times10^{-5}\times2.3505\times10^{5}\ \text{T}=12.517\ \text{T},$$

which in SI form is $2(\mu_0/4\pi)\mu_B/a_0^3$. A natural choice of radius is the mean radius of the state, $\langle r\rangle=5$ (computed below). Then $I=-1/(50\pi)$ and $B_z^{\rm ring}=-12.517\ \text{T}\times0.008=-0.10$ T. The field goes as $r_0^{-3}$, so the estimate is sensitive to this choice.

## Exact solution

### The state

Try $\psi=-Nuf$ with $u=x+iy=r\sin\theta\,e^{i\varphi}$ and $f=e^{-r/2}$; the sign is the usual phase of $Y_{11}$ and drops out below. The product rule gives $\nabla^2(uf)=f\nabla^2u+2\nabla u\cdot\nabla f+u\nabla^2f$. Here $\nabla^2u=0$, $\nabla f=f'\mathbf r/r$, $\mathbf r\cdot\nabla u=u$ and $\nabla^2f=f''+2f'/r$, so

$$\nabla^2(uf)=u\left(f''+\frac{4f'}{r}\right)=\left(\frac14-\frac2r\right)uf .$$

With $H=-\tfrac12\nabla^2-1/r$ this gives $H\psi=(-\tfrac18+\tfrac1r-\tfrac1r)\psi=-\tfrac18\psi$, the $n=2$ energy. The integrals $\int_0^\infty r^ke^{-r}dr=k!$ and $\int_0^\pi\sin^3\theta\,d\theta=\tfrac43$ fix the norm through $1=N^2\cdot24\cdot\tfrac43\cdot2\pi=64\pi N^2$, so

$$\rho=|\psi|^2=\frac{r^2\sin^2\theta\,e^{-r}}{64\pi}.$$

Integrating $\rho\,r^2$ over angles, which supply $\tfrac43\cdot2\pi=8\pi/3$, gives the radial distribution $P(r)=r^4e^{-r}/24$, and $\langle r\rangle=5!/24=5$.

### (a) The current

The Schrödinger equation $\partial_t\psi=\tfrac i2\nabla^2\psi-iV\psi$ with real $V$ gives, because the two potential terms cancel,

$$\partial_t\rho=\psi^*\partial_t\psi+\psi\,\partial_t\psi^*=\tfrac i2\left(\psi^*\nabla^2\psi-\psi\nabla^2\psi^*\right)=\tfrac i2\nabla\cdot\left(\psi^*\nabla\psi-\psi\nabla\psi^*\right).$$

In the last step the cross terms $\nabla\psi^*\cdot\nabla\psi$ cancel. The bracket equals $2i\,\mathrm{Im}(\psi^*\nabla\psi)$, so $\partial_t\rho+\nabla\cdot\mathbf j=0$ with $\mathbf j=\mathrm{Im}(\psi^*\nabla\psi)$. The spherical gradient $\nabla=\hat{\mathbf r}\,\partial_r+\hat{\boldsymbol\theta}\,r^{-1}\partial_\theta+\hat{\boldsymbol\varphi}\,(r\sin\theta)^{-1}\partial_\varphi$ acting on $R\Theta e^{im\varphi}$ gives

$$\psi^*\nabla\psi=\hat{\mathbf r}\,RR'\Theta^2+\hat{\boldsymbol\theta}\,\frac{R^2\Theta\Theta'}{r}+\hat{\boldsymbol\varphi}\,\frac{im\,R^2\Theta^2}{r\sin\theta}.$$

The first two terms are real and only the third is imaginary, so

$$\mathbf j=\frac{m\rho}{r\sin\theta}\,\hat{\boldsymbol\varphi}.$$

In SI units a factor $\hbar/m_e$ multiplies the right side. The divergence is $(r\sin\theta)^{-1}\partial_\varphi j_\varphi=0$, as a stationary state requires. The current reverses for $m\to-m$ and vanishes for $m=0$. It also vanishes for any real wave function such as $p_x$, because $\psi\nabla\psi$ then has no imaginary part. The charge current is $\mathbf J=-\mathbf j$.

For $2p$, $m=1$,

$$j_\varphi=\frac{r\sin\theta\,e^{-r}}{64\pi}.$$

With $s=r\sin\theta$ the distance from the axis, the flow speed $j_\varphi/\rho=1/s$ is that of the ring model with $r_0=s$; at $s=1$ bohr it is $2.19\times10^6$ m/s. The speed diverges on the axis, but $\rho\propto s^2$ there, so $j_\varphi\propto s$ vanishes. The current density is largest at $\theta=\pi/2$, where $(re^{-r})'=(1-r)e^{-r}=0$ puts the peak at $r=1$, while $(r^2e^{-r})'=r(2-r)e^{-r}=0$ puts the peak of $\rho$ at $r=2$. The peak value is $e^{-1}/(64\pi)=0.0018297$ a.u., and the atomic unit of current $0.0066236$ A turns it into

$$|J|_{\max}=\frac{0.0018297\times0.0066236\ \text{A}}{(5.2918\times10^{-11}\ \text{m})^2}=4.33\times10^{15}\ \text{A/m}^2 .$$

The charge current through a half-plane of fixed $\varphi$, with area element $r\,dr\,d\theta$, is

$$I=-\frac1{64\pi}\int_0^\infty r^2e^{-r}dr\int_0^\pi\sin\theta\,d\theta=-\frac{2\cdot2}{64\pi}=-\frac1{16\pi},$$

that is $-0.019894\times0.0066236\ \text{A}=-0.132$ mA.

### (b) The moment

The triad $(\hat{\mathbf r},\hat{\boldsymbol\theta},\hat{\boldsymbol\varphi})$ is right-handed, so $\hat{\mathbf r}\times\hat{\boldsymbol\varphi}=-\hat{\boldsymbol\theta}$ and

$$\mathbf r\times\mathbf J=-rj_\varphi\,\hat{\mathbf r}\times\hat{\boldsymbol\varphi}=rj_\varphi\,\hat{\boldsymbol\theta},\qquad\hat{\boldsymbol\theta}=(\cos\theta\cos\varphi,\ \cos\theta\sin\varphi,\ -\sin\theta).$$

The $x$ and $y$ components carry $\cos\varphi$ and $\sin\varphi$ and vanish in the $\varphi$ integral, since $j_\varphi$ does not depend on $\varphi$. The $z$ component is $(\mathbf r\times\mathbf J)_z=-r\sin\theta\,j_\varphi=-m\rho$. With $\int\rho\,d^3r=1$,

$$\boldsymbol\mu=-\frac m2\,\hat{\mathbf z}=-m\mu_B\,\hat{\mathbf z}.$$

The radial function has dropped out. For $m=1$ the moment is $\mu_z=-9.274\times10^{-24}$ J/T, opposite to the angular momentum because the charge is negative.

### (c) The field at the nucleus

At $\mathbf r_0=0$ the Biot–Savart numerator is $\mathbf J\times(-\mathbf r)=\mathbf r\times\mathbf J$, the vector just evaluated. The transverse components vanish for the same reason as before, and

$$B_z(0)=\alpha^2\int\frac{-m\rho}{r^3}\,d^3r=-\alpha^2m\langle r^{-3}\rangle,$$

or $-(\mu_0/4\pi)\,2\mu_B\,m\langle r^{-3}\rangle$ in SI units. Near the origin $\rho\propto r^{2l}$, so the radial integrand goes as $r^{2l-1}$ and converges for $l\ge1$. For $l=0$ the average diverges, but then $m=0$ and there is no current. For $2p$,

$$\langle r^{-3}\rangle=\frac1{24}\int_0^\infty re^{-r}dr=\frac1{24},\qquad B_z(0)=-\frac{\alpha^2}{24},$$

$$B_z(0)=-12.517\ \text{T}\times0.041667=-0.5215\ \text{T}.$$

The orbital field is $0.52$ T along $-z$, and along $+z$ for $m=-1$. The four figures belong to the fixed-nucleus model. A proton of finite mass changes the length scale by the relative amount $m_e/m_p=5.4\times10^{-4}$, and this scale enters cubed, which reaches the third figure. Relativistic corrections are expected at relative order $(Z\alpha)^2$, with $\alpha^2=5.3\times10^{-5}$.

For nuclear charge $Z$ the state is $Z^{3/2}\psi(Z\mathbf r)$, since this substitution multiplies both terms of $H$ by $Z^2$. The change of variable $\mathbf r\to Z\mathbf r$ then gives $\langle r^{-3}\rangle=Z^3/24$. In He$^+$ the field is $8\times(-0.5215\ \text{T})=-4.17$ T, and the moment is unchanged.

### (d) Proton size and spin

The field at a point $z>0$ on the axis shows how fast $B_z$ varies along the axis near the nucleus. Cut the current into rings at $(r,\theta)$ of radius $s=r\sin\theta$ carrying $dI=-j_\varphi\,r\,dr\,d\theta$. With $c=\cos\theta$, every element $dl$ of a ring lies at the distance $d$, $d^2=r^2+z^2-2rzc$, and is perpendicular to the line to the field point. It contributes $\alpha^2dI\,dl/d^2$, of which the fraction $s/d$ lies along $z$, so the ring gives $\alpha^2\,2\pi s^2dI/d^3$. Inserting $j_\varphi$, with $2\pi/64\pi=1/32$ and $\int_0^\pi\sin^3\theta\,(\dots)\,d\theta=\int_{-1}^1(1-c^2)(\dots)\,dc$,

$$B_z(z)=-\frac{\alpha^2}{32}\int_0^\infty r^4e^{-r}K(r,z)\,dr,\qquad K=\int_{-1}^1\frac{1-c^2}{d^3}\,dc .$$

Since $\partial_cd^{-1}=rz\,d^{-3}$, integration by parts gives $K=(2/rz)\int_{-1}^1c\,dc/d$; the boundary term vanishes with $1-c^2$. Take the distance $t=d$ as the variable. Then $t\,dt=-rz\,dc$ and $c=(r^2+z^2-t^2)/2rz$. With $a=\max(r,z)$ and $b=\min(r,z)$, $t$ runs between $a-b$ and $a+b$, and

$$\int_{-1}^1\frac{c\,dc}{d}=\frac1{2a^2b^2}\int_{a-b}^{a+b}(a^2+b^2-t^2)\,dt=\frac1{2a^2b^2}\left[2a^2b+2b^3-\frac{6a^2b+2b^3}{3}\right]=\frac{2b}{3a^2}.$$

Hence $K=(2/ab)(2b/3a^2)=4/(3a^3)$. The prefactor becomes $\tfrac1{32}\cdot\tfrac43=\tfrac1{24}$. Splitting the radial integral at $r=z$, with $\gamma(5,z)=\int_0^zr^4e^{-r}dr$ and $\int_z^\infty re^{-r}dr=(1+z)e^{-z}$ by parts,

$$B_z(z)=-\frac{\alpha^2}{24}\left[\frac{\gamma(5,z)}{z^3}+(1+z)e^{-z}\right].$$

The field is $-0.430$, $-0.294$ and $-0.0771$ T at $z=1$, $2$ and $5$ bohr. For large $z$, $\gamma(5,z)\to24$ and $B_z\to-\alpha^2/z^3=2\alpha^2\mu_z/z^3$, the axial field of a point dipole with $\mu_z=-\tfrac12$, in agreement with (b); at $40$ bohr this is $-12.517\ \text{T}/40^3=-1.956\times10^{-4}$ T.

For small $z$, expanding the exponentials gives $\gamma(5,z)/z^3=z^2/5-z^3/6+\dots$ and $(1+z)e^{-z}=1-z^2/2+z^3/3+\dots$, so

$$\frac{B_z(z)}{B_z(0)}=1-\frac{3z^2}{10}+\frac{z^3}{6}+\dots$$

A numerical ring sum at $z=0.01$ gives $(1-B_z(z)/B_z(0))/z^2=0.2983$, which is $0.3-z/6$. At the rms charge radius of the proton, $1.59\times10^{-5}$ bohr, the axial field differs from $B_z(0)$ by $0.3\times(1.59\times10^{-5})^2=7.6\times10^{-11}$ of itself. Off the axis, $\nabla\cdot\mathbf B=0$ and $\nabla\times\mathbf B=4\pi\alpha^2\mathbf J$ give $\nabla^2B_z=-4\pi\alpha^2(\nabla\times\mathbf J)_z$. Near the nucleus $J_\varphi=-s/64\pi$, so $(\nabla\times\mathbf J)_z=-1/32\pi$ and $\nabla^2B_z=\alpha^2/8=-3B_z(0)$. The second derivative along $z$ supplies $-0.6\,B_z(0)$, which by symmetry leaves $-1.2\,B_z(0)$ for each transverse direction. In the plane $z=0$ the relative change is therefore $-0.6\,s^2$, twice the axial one, and the variation across the proton is negligible in every direction. A finite proton also changes the potential. For an estimate, let its charge be positive everywhere and confined to a sphere of radius $r_p$, of the order of the charge radius above. The potential then changes only inside the sphere, and there by at most $1/r$. This is smaller than the centrifugal term $l(l+1)/2r^2=1/r^2$ by the factor $r\le r_p$, so $\psi$ changes there by a relative amount of order $r_p$. Outside the proton the change is an admixture of the second near-origin solution $r^{-2}$ to the regular $r$, of relative order $r_p(r_p/r)^3$. With the weight $re^{-r}\approx r$ of the integral for $\langle r^{-3}\rangle$, the inner region gives a relative change of order $r_p\int_0^{r_p}r\,dr\sim r_p^3$ and the outer region one of order $\int_{r_p}^\infty r\,r_p^4r^{-3}dr=r_p^3$, smaller still than the variation above. The size of the proton does not change the answer to (c).

The spin is not negligible. For spin projection $m_s=+\tfrac12$ the electron carries the moment $\mu_s=-g\mu_Bm_s=-g/4$ along $z$, with $g=2.0023$. A point dipole at $\mathbf r\ne0$ produces at the origin the field $\alpha^2[3(\boldsymbol\mu_s\cdot\hat{\mathbf r})\hat{\mathbf r}-\boldsymbol\mu_s]/r^3$, which is even in $\hat{\mathbf r}$ and has the $z$ component $\alpha^2\mu_s(3c^2-1)/r^3$. The dipole field also has a contact term at the dipole's own position, whose average is proportional to $\rho(0)$ and vanishes here. The density factorizes, with normalized angular weight $\tfrac34(1-c^2)$, so

$$\langle c^2\rangle=\tfrac34\left(\tfrac23-\tfrac25\right)=\tfrac15,\qquad B_z^{\rm spin}=\alpha^2\left(-\frac g4\right)\left(\frac35-1\right)\frac1{24}=+\frac g{10}\,\frac{\alpha^2}{24}.$$

This is $0.20023\times0.5215\ \text{T}=+0.104$ T, opposite to the orbital field, and the sum is $-0.417$ T. The result of (c) is therefore the orbital part only. The product state $m=1$, $m_s=+\tfrac12$ survives spin–orbit coupling, because in $\mathbf L\cdot\mathbf S=L_zS_z+\tfrac12(L_+S_-+L_-S_+)$ each of the last two terms contains a raising operator that annihilates it. For $m_s=-\tfrac12$ the term $L_-S_+$ mixes in $m=0$, the product state is no longer stationary, and its current is steady only while that coupling can be ignored.

The numerical check printed after this text tests the current against finite-difference gradients of $\psi$ for seven states and $p_x$, the moment and $\mathbf B(0)$ against three-dimensional vector quadrature, the total current and axial field against ring sums in cylindrical coordinates, and the spin field against the Biot–Savart field of the magnetization current $\nabla\times\mathbf M$, $\mathbf M=\mu_s\rho\,\hat{\mathbf z}$.

## Comparison

| Quantity (a.u.) | Ring, $r_0=5$ | Exact | Exact/ring |
|---|---|---|---|
| $\mu_z$ | $-1/2$ | $-1/2$ | $1$ |
| $I$ | $-1/(50\pi)$ | $-1/(16\pi)$ | $25/8$ |
| $B_z(0)$ | $-\alpha^2/125$ | $-\alpha^2/24$ | $125/24=5.21$ |

The ring decomposition accounts for all three rows. A thin ring at $(r,\theta)$ holds the probability $dP=\rho\,2\pi s\,r\,dr\,d\theta$, so its current is $dI=-(\rho/s)\,r\,dr\,d\theta=-dP/(2\pi s^2)$. Its moment $\pi s^2dI=-dP/2$ does not depend on position, which makes the first estimate of the moment exact. The total current is $-\langle s^{-2}\rangle/2\pi$, and $I=-1/(16\pi)$ means $\langle s^{-2}\rangle=1/8$ in place of the ring's $1/25$. Its field at the nucleus is $\alpha^2\,2\pi s^2dI/r^3=-\alpha^2dP/r^3$, in which $\theta$ cancels. Flattening the state into a plane therefore costs nothing for the field, and the whole error lies in replacing $\langle r^{-3}\rangle$ by $\langle r\rangle^{-3}$.

The direction of that error is fixed. The function $r^{-3}$ has the positive second derivative $12r^{-5}$ and so lies above its tangent at $r_0$: $r^{-3}\ge r_0^{-3}-3r_0^{-4}(r-r_0)$. Averaging with $r_0=\langle r\rangle$ removes the linear term and leaves $\langle r^{-3}\rangle\ge\langle r\rangle^{-3}$. A ring with angular momentum $m$ has the field $-\alpha^2m/r_0^3$, so in this model a ring at the mean radius carrying the state's own $m$ gives a lower bound on the magnitude of the orbital field for every state with $l\ge1$; for $m=0$ both fields vanish.

Most of the exact field comes from the inner part of the state, where the ring has no current. The field integral has the normalized weight $re^{-r}$, so the share from $r<2$ is $1-(1+2)e^{-2}=0.594$. Four integrations by parts give $\gamma(5,x)=24\left[1-e^{-x}\left(1+x+\tfrac{x^2}2+\tfrac{x^3}6+\tfrac{x^4}{24}\right)\right]$, and at $x=2$ the inner bracket is $1+2+2+\tfrac43+\tfrac23=7$, so the probability of $r<2$ is $1-7e^{-2}=0.0527$. About $5\%$ of the probability produces $59\%$ of the field. The ring that reproduces the exact field has $r_0^3=24$, a radius between $2$ and $3$ bohr and well inside $\langle r\rangle=5$. The estimate yields the sign, the scale $\alpha^2$ and, because $\langle r\rangle\propto1/Z$, the $Z^3$ law, but its $0.10$ T is smaller than the exact $0.52$ T by the factor $5.21$.

## Computed values

```
a0 = 5.2918e-11 m
mu_B = 9.274e-24 J/T
alpha^2 = 5.3251e-05
|g_e| = 2.0023
m_e/m_p = 0.00054462
field unit hbar/(e a0^2) = 2.3505e+05 T
current unit = 0.0066236 A
2 (mu0/4pi) mu_B/a0^3 = 12.517 T
radius of peak j = 1 bohr
radius of peak rho = 2 bohr
peak j = 0.0018297 a.u.
peak |J| = 4.3278e+15 A/m^2
flow speed at s = 1 bohr = 2.1877e+06 m/s
charge current along phi = -0.019894 a.u.
charge current along phi = -0.13177 mA
mu_z = -0.5 a.u.
mu_z = -9.274e-24 J/T
mu_z/mu_B = -1
<r^-3> = 0.041667 bohr^-3
<r> = 5 bohr
<r>^-3 = 0.008 bohr^-3
B_z(0) orbital = -2.2188e-06 a.u.
B_z(0) orbital = -0.52153 T
B_z(0) m = -1 = 0.52153 T
B_z(0) He+ 2p m = 1 = -4.1723 T
share of B(0) from r < 2 = 0.59399
probability of r < 2 = 0.052653
single ring at <r> = -0.10013 T
true/ring ratio = 5.2083
B_z(z = 1 bohr) = -0.42953 T
B_z(z = 2 bohr) = -0.29413 T
B_z(z = 5 bohr) = -0.07711 T
B_z(z = 40 bohr) = -0.00019558 T
moment from far field at 40 bohr = -0.5 a.u.
(1 - B(z)/B(0))/z^2 at z = 0.01 = 0.29834 bohr^-2
proton radius = 1.5888e-05 bohr
0.3 r_p^2 = 7.5727e-11
<cos^2 theta> = 0.2
B_z(0) spin, m_s = +1/2 = 0.10443 T
spin/orbital ratio = -0.20023
B_z(0) orbital + spin = -0.41711 T
```
